# Bending rigidity of a resist line with softened skins: a numerical check

```python
"""Bending rigidity of a resist line with softened skins.

Result under test: the fraction of bending rigidity lost is
    loss = (1 - r) * (1 - (1 - 2 t / h)**3)
h: total line thickness, t: depth of each skin (inside h),
r: skin modulus divided by core modulus.
Rigidity D is per unit length of line, in plane strain.
Units: nm and GPa, hence D in GPa nm^3.
The independent road is a two-dimensional finite-element solution of
elasticity, in which cross-sections inside the body are free to warp.
"""
import numpy as np
from scipy.integrate import quad
from scipy.sparse import bmat, csr_matrix, kron
from scipy.sparse.linalg import spsolve


def rigidity_loss(thickness, skin, ratio):
    return (1 - ratio) * (1 - (1 - 2 * skin / thickness) ** 3)


def layered_rigidity(edges, young, poisson):
    """Rigidity about the neutral plane of any stack; returns D and the plane."""
    modulus = np.asarray(young) / (1 - np.asarray(poisson) ** 2)
    low, high = np.asarray(edges[:-1]), np.asarray(edges[1:])
    neutral = (modulus @ (high**2 - low**2) / 2) / (modulus @ (high - low))
    rigidity = modulus @ ((high - neutral) ** 3 - (low - neutral) ** 3) / 3
    return rigidity, neutral


def matrices_1d(edges, coefficient):
    """Quadratic-element integrals of c*f*g, c*f'*g' and c*f'*g."""
    size = 2 * (len(edges) - 1) + 1
    mass, stiff, mixed = (np.zeros((size, size)) for _ in range(3))
    s, weight = np.polynomial.legendre.leggauss(3)
    shape = np.array([s * (s - 1) / 2, 1 - s**2, s * (s + 1) / 2])
    slope = np.array([s - 0.5, -2 * s, s + 0.5])
    for e, c in enumerate(coefficient):
        half = (edges[e + 1] - edges[e]) / 2
        part = slice(2 * e, 2 * e + 3)
        mass[part, part] += c * half * (shape * weight) @ shape.T
        stiff[part, part] += c / half * (slope * weight) @ slope.T
        mixed[part, part] += c * (slope * weight) @ shape.T
    return mass, stiff, mixed


def build_body(x_edges, layer_edges, young, poisson):
    """Plane-strain stiffness matrix of a three-layer body."""
    pieces, layer = [], []
    for k, count in enumerate((2, 6, 2)):
        pieces.extend(np.linspace(layer_edges[k], layer_edges[k + 1],
                                  count + 1)[:-1])
        layer.extend([k] * count)
    z_edges = np.array(pieces + [layer_edges[-1]])
    e_mod, nu = np.asarray(young)[layer], np.asarray(poisson)[layer]
    shear = e_mod / (2 * (1 + nu))
    lame = e_mod * nu / ((1 + nu) * (1 - 2 * nu))
    mx, sx, ax = matrices_1d(x_edges, np.ones(len(x_edges) - 1))
    m_c, s_c, _ = matrices_1d(z_edges, lame + 2 * shear)
    m_g, s_g, a_g = matrices_1d(z_edges, shear)
    _, _, a_l = matrices_1d(z_edges, lame)

    def product(a, b):
        return kron(csr_matrix(a), csr_matrix(b))

    uu = product(sx, m_c) + product(mx, s_g)
    ww = product(mx, s_c) + product(sx, m_g)
    uw = product(ax, a_l.T) + product(ax.T, a_g)
    matrix = bmat([[uu, uw], [uw.T, ww]], format="csr")
    z_nodes = np.empty(2 * len(z_edges) - 1)
    z_nodes[::2] = z_edges
    z_nodes[1::2] = (z_edges[:-1] + z_edges[1:]) / 2
    return matrix, z_nodes, mx


def solve_body(matrix, fixed, values, load):
    answer = np.zeros(matrix.shape[0])
    answer[fixed] = values
    free = np.setdiff1d(np.arange(matrix.shape[0]), fixed)
    right = (load - matrix @ answer)[free]
    answer[free] = spsolve(matrix[free][:, free].tocsc(), right)
    return answer


def energy_rigidity(layer_edges, young, poisson):
    """D from elastic energy; only the end faces are rotated."""
    length = 30.0
    matrix, z, mx = build_body(np.linspace(0, length, 7), layer_edges,
                               young, poisson)
    nz, nodes = len(z), len(z) * len(mx)
    fixed = np.r_[np.arange(nz), np.arange(nodes - nz, nodes), nodes]
    energies = []
    for pivot in (-1.0, 0.0, 1.0):
        values = np.r_[np.zeros(nz), length * (z - pivot), 0.0]
        u = solve_body(matrix, fixed, values, np.zeros(2 * nodes))
        energies.append(u @ (matrix @ u) / length)
    minus, centre, plus = energies
    # No net axial force means the minimum over the pivot position.
    return centre - (plus - minus) ** 2 / (8 * (plus + minus - 2 * centre))


def tip_deflection(height, count, layer_edges, young, poisson, pressure):
    """Mid-plane tip deflection of a clamped line, pressure on one face."""
    matrix, z, mx = build_body(np.linspace(0, height, count + 1),
                               layer_edges, young, poisson)
    nz, nodes = len(z), len(z) * len(mx)
    load = np.zeros(2 * nodes)
    load[nodes + np.arange(len(mx)) * nz] = pressure * mx.sum(axis=1)
    fixed = np.r_[np.arange(nz), nodes + np.arange(nz)]
    u = solve_body(matrix, fixed, np.zeros(2 * nz), load)
    return u[nodes + (len(mx) - 1) * nz + np.argmin(abs(z))]


# Inputs: geometry of the task and rough typical resist properties.
h, t, r = 15.0, 2.0, 0.1
core_young, nu, height, pressure = 2.0, 0.35, 30.0, 1.0e-3
core = h - 2 * t
edges = np.array([-h / 2, -core / 2, core / 2, h / 2])
soft = core_young * np.array([r, 1.0, r])
sound = core_young * np.ones(3)
same_nu = np.full(3, nu)

loss = rigidity_loss(h, t, r)
d_sound = core_young / (1 - nu**2) * h**3 / 12
d_soft = d_sound * (1 - loss)

# Formula against elastic energy, for the task and for other skins.
fem_sound = energy_rigidity(edges, sound, same_nu)
fem_soft = energy_rigidity(edges, soft, same_nu)
assert abs(fem_sound / d_sound - 1) < 1e-6
assert abs(fem_soft / d_soft - 1) < 1e-6
for skin, ratio in ((1.0, 0.1), (3.0, 0.5), (2.0, 0.2)):
    trial_edges = np.array([-h / 2, -h / 2 + skin, h / 2 - skin, h / 2])
    trial = energy_rigidity(trial_edges,
                            core_young * np.array([ratio, 1, ratio]), same_nu)
    assert abs(1 - trial / fem_sound - rigidity_loss(h, skin, ratio)) < 1e-6

# Unlike Poisson ratios and uneven skins.
skin_nu = 0.45
mixed_nu = np.array([skin_nu, nu, skin_nu])
d_mixed, _ = layered_rigidity(edges, soft, mixed_nu)
assert abs(energy_rigidity(edges, soft, mixed_nu) / d_mixed - 1) < 1e-6
thin, thick = 1.0, 3.0
uneven_edges = np.array([-h / 2, -h / 2 + thin, h / 2 - thick, h / 2])
d_uneven, neutral = layered_rigidity(uneven_edges, soft, same_nu)
assert abs(energy_rigidity(uneven_edges, soft, same_nu) / d_uneven - 1) < 1e-6

# Gradual skin with the same integrated modulus deficit as the sharp one.
ramp = 2 * t


def relative_modulus(depth):
    return r + (1 - r) * min(depth / ramp, 1.0)


deficit = quad(lambda d: 1 - relative_modulus(d), 0, ramp)[0]
assert abs(deficit - (1 - r) * t) < 1e-10
graded = 24 / h**3 * quad(lambda d: relative_modulus(d) * (h / 2 - d) ** 2,
                          0, h / 2, points=[ramp])[0]

# Deflection law: a tall line must approach slender-beam theory.
tall = 600.0
tall_sound = tip_deflection(tall, 60, edges, sound, same_nu, pressure)
tall_soft = tip_deflection(tall, 60, edges, soft, same_nu, pressure)
# Two per cent allows for the clamped foot and shear, whose effects are
# small relative to the bending deflection when the line is tall.
assert abs(tall_sound / (pressure * tall**4 / (8 * d_sound)) - 1) < 0.02
assert abs(tall_soft / (pressure * tall**4 / (8 * d_soft)) - 1) < 0.02
short_sound = tip_deflection(height, 30, edges, sound, same_nu, pressure)
short_soft = tip_deflection(height, 30, edges, soft, same_nu, pressure)
beam_sound = pressure * height**4 / (8 * d_sound)
beam_soft = pressure * height**4 / (8 * d_soft)
factor = d_sound / d_soft
assert abs(tall_soft / tall_sound - factor) < abs(
    short_soft / short_sound - factor)

stretch_loss = 1 - (core + 2 * t * r) / h
skin_share = 1 - (core / h) ** 3
first_order = 6 * (1 - r) * t / h
assert stretch_loss < loss < first_order

print(f"Total thickness: {h:.1f} nm")
print(f"Skin depth on each side: {t:.1f} nm")
print(f"Core thickness: {core:.1f} nm")
print(f"Skin/core modulus ratio: {r:.2f}")
print(f"Core Young modulus: {core_young:.2f} GPa")
print(f"Poisson ratio: {nu:.2f}")
print(f"Plane-strain core modulus: {core_young / (1 - nu**2):.3f} GPa")
print(f"Total thickness cubed: {h**3:.0f} nm^3")
print(f"Core thickness cubed: {core**3:.0f} nm^3")
print(f"Difference of cubes: {h**3 - core**3:.0f} nm^3")
print(f"Rigidity, sound line: {d_sound:.1f} GPa nm^3")
print(f"Rigidity, softened line: {d_soft:.1f} GPa nm^3")
print(f"Finite-element rigidity, sound: {fem_sound:.1f} GPa nm^3")
print(f"Finite-element rigidity, softened: {fem_soft:.1f} GPa nm^3")
print(f"Rigidity lost: {d_sound - d_soft:.1f} GPa nm^3")
print(f"Rigidity kept: {100 * (1 - loss):.2f} %")
print(f"Rigidity loss: {100 * loss:.2f} %")
print(f"Skin share of thickness: {100 * 2 * t / h:.1f} %")
print(f"Skin share of original rigidity: {100 * skin_share:.1f} %")
print(f"Loss of stretching stiffness: {100 * stretch_loss:.1f} %")
print(f"First-order thin-skin loss estimate: {100 * first_order:.1f} %")
print(f"Equally stiff uniform thickness: {h * (1-loss)**(1/3):.2f} nm")
print(f"Slender-line deflection factor: {factor:.3f}")
print(f"Line height: {height:.1f} nm")
print(f"Test pressure: {1000 * pressure:.1f} MPa")
print(f"Beam deflection, sound: {beam_sound:.3f} nm")
print(f"Beam deflection, softened: {beam_soft:.3f} nm")
print(f"Finite-element deflection, sound: {short_sound:.3f} nm")
print(f"Finite-element deflection, softened: {short_soft:.3f} nm")
print(f"Finite-element factor, short line: {short_soft/short_sound:.3f}")
print(f"Height of tall test line: {tall:.0f} nm")
print(f"Finite-element factor, tall line: {tall_soft/tall_sound:.3f}")
print(f"Depth of gradual skin: {ramp:.1f} nm")
print(f"Loss with gradual skin: {100 * (1 - graded):.2f} %")
print(f"Uneven skin depths: {thin:.1f} and {thick:.1f} nm")
print(f"Neutral-plane shift, uneven skins: {abs(neutral):.3f} nm")
print(f"Loss with uneven skins: {100 * (1 - d_uneven/d_sound):.2f} %")
print(f"Trial skin Poisson ratio: {skin_nu:.2f}")
print(f"Loss with that Poisson ratio: {100 * (1-d_mixed/d_sound):.2f} %")
for skin in (1.0, 3.0):
    print(f"Loss for {skin:.1f} nm skins: "
          f"{100 * rigidity_loss(h, skin, r):.2f} %")
for ratio in (0.0, 0.2):
    print(f"Loss for modulus ratio {ratio:.1f}: "
          f"{100 * rigidity_loss(h, t, ratio):.2f} %")
print("checks complete")
```

Printed output:

```
Total thickness: 15.0 nm
Skin depth on each side: 2.0 nm
Core thickness: 11.0 nm
Skin/core modulus ratio: 0.10
Core Young modulus: 2.00 GPa
Poisson ratio: 0.35
Plane-strain core modulus: 2.279 GPa
Total thickness cubed: 3375 nm^3
Core thickness cubed: 1331 nm^3
Difference of cubes: 2044 nm^3
Rigidity, sound line: 641.0 GPa nm^3
Rigidity, softened line: 291.6 GPa nm^3
Finite-element rigidity, sound: 641.0 GPa nm^3
Finite-element rigidity, softened: 291.6 GPa nm^3
Rigidity lost: 349.4 GPa nm^3
Rigidity kept: 45.49 %
Rigidity loss: 54.51 %
Skin share of thickness: 26.7 %
Skin share of original rigidity: 60.6 %
Loss of stretching stiffness: 24.0 %
First-order thin-skin loss estimate: 72.0 %
Equally stiff uniform thickness: 11.54 nm
Slender-line deflection factor: 2.198
Line height: 30.0 nm
Test pressure: 1.0 MPa
Beam deflection, sound: 0.158 nm
Beam deflection, softened: 0.347 nm
Finite-element deflection, sound: 0.207 nm
Finite-element deflection, softened: 0.415 nm
Finite-element factor, short line: 2.009
Height of tall test line: 600 nm
Finite-element factor, tall line: 2.198
Depth of gradual skin: 4.0 nm
Loss with gradual skin: 49.81 %
Uneven skin depths: 1.0 and 3.0 nm
Neutral-plane shift, uneven skins: 0.868 nm
Loss with uneven skins: 54.04 %
Trial skin Poisson ratio: 0.45
Loss with that Poisson ratio: 53.90 %
Loss for 1.0 nm skins: 31.41 %
Loss for 3.0 nm skins: 70.56 %
Loss for modulus ratio 0.0: 60.56 %
Loss for modulus ratio 0.2: 48.45 %
checks complete
```
